# Choosing a time integrator for traps spanning twenty decades under gate bias

## Definitions and conventions

The setting discussed here is the time integrator, with its step $h$, that a transient simulation uses for charge traps. The device is an n-channel oxide thin-film transistor with electron traps in its gate insulator. The gate bias $V$ is piecewise constant, and each interval of constant bias is called a segment with its own clock.

A trap has occupation $f$ between 0 and 1, capture rate $k_c$ and emission rate $k_e$:

$$\frac{df}{dt}=k_c(1-f)-k_e f. \tag{1}$$

Energies, including $kT$, are in eV. $E$ is the trap level minus the Fermi level of the channel, and $B$ is a barrier. The model rates are

$$k_c=\nu e^{-(B+E/2)/kT},\qquad k_e=\nu e^{-(B-E/2)/kT}. \tag{2}$$

Their ratio $k_c/k_e=e^{-E/kT}$ satisfies detailed balance. The equal division of $E$ between the two barriers is a model choice, and it requires $B>|E|/2$. The bias moves the level linearly, $E(V)=E_0-\alpha V$.

Define $1/\tau=k_c+k_e$ and $f_\infty=k_c\tau$. Adding the rates in (2), and dividing $k_c$ by the sum, gives

$$\tau=\frac{e^{B/kT}}{2\nu\cosh(E/2kT)},\qquad f_\infty=\frac{1}{1+e^{E/kT}}. \tag{3}$$

The barrier sets the speed but not the equilibrium occupation. Because $\ln\tau$ is linear in $B$, a barrier range of $20\,kT\ln10$ spans twenty decades of $\tau$. At 300 K, $kT=0.02585$ eV and this range is 1.19 eV.

## What the exponential update does

Equation (1) can be written $df/dt=(f_\infty-f)/\tau$. During a step at constant rates, the deviation $u=f-f_\infty$ obeys $du/dt=-u/\tau$. Hence $u(t+h)=u(t)e^{-h/\tau}$, or

$$f(t+h)=e^{-h/\tau}f(t)+\left(1-e^{-h/\tau}\right)f_\infty. \tag{4}$$

The two weights are non-negative and sum to one, so $f$ stays between 0 and 1 for any $h$. Two successive steps multiply $u$ by $e^{-h_1/\tau}e^{-h_2/\tau}=e^{-(h_1+h_2)/\tau}$, which is the factor of one combined step. The step length therefore decides when results are available, not how accurate they are. This holds as long as the rates are constant.

One numerical detail matters for slow traps. For $h=10^{-4}$ s and $\tau=1.8\times10^{13}$ s, $h/\tau$ is about $6\times10^{-18}$, and double precision returns zero for $1-e^{-h/\tau}$. A library function that evaluates $e^x-1$ directly preserves this factor, although an increment this small can still be rounded away when it is added to $f$.

If illumination adds capture and emission rates that are constant within a segment, (1) stays linear and (4) still holds with the total rates. The Fermi form of $f_\infty$ in (3) then need not hold.

## From occupation to threshold shift

Place the traps at depth $x$ in an insulator of thickness $d$, permittivity $\epsilon$ and capacitance per area $C=\epsilon/d$. Let $n$ be the areal density of electrons trapped since the start. Count the field as positive when it points from gate to channel, with $F_1$ between channel and traps and $F_2$ between traps and gate. Neglecting the voltage drop in the semiconductor, Gauss's law and the total voltage give

$$F_2-F_1=\frac{qn}{\epsilon},\qquad F_1x+F_2(d-x)=V.$$

Inserting $F_2=F_1+qn/\epsilon$ in the second equation yields

$$F_1d=V-\Delta V,\qquad \Delta V=\frac{qn}{C}\left(1-\frac{x}{d}\right). \tag{5}$$

The channel sees the field of an uncharged insulator at gate bias $V-\Delta V$. To restore its charge, the gate must rise by $\Delta V$, which is therefore the threshold shift. Trapped electrons make it positive.

## What the simulation should produce

Closed results help to judge an integrator. Let $N$ traps per area be distributed uniformly in $B$ over $D$ decades of $\tau$, all starting at $f_0$. Then $dB=kT\,d\tau/\tau$, and the total barrier width is $kT\,D\ln10$. With $V_{\rm full}=(qN/C)(1-x/d)$, define

$$S=\frac{V_{\rm full}(f_\infty-f_0)}{D}.$$

Equation (4), started at $f_0$, and then the substitution $y=t/\tau$ give

$$\Delta V(t)=\frac{S}{\ln10}\int_{\tau_{\min}}^{\tau_{\max}}\left(1-e^{-t/\tau}\right)\frac{d\tau}{\tau}
=\frac{S}{\ln10}\int_{t/\tau_{\max}}^{t/\tau_{\min}}\frac{1-e^{-y}}{y}\,dy.$$

Since $1-e^{-y}\le y$, replacing the lower limit by zero costs at most $t/\tau_{\max}$ in the integral. With $Y=t/\tau_{\min}$, integration by parts gives

$$\int_0^Y\frac{1-e^{-y}}{y}dy=(1-e^{-Y})\ln Y-\int_0^Ye^{-y}\ln y\,dy.$$

For $Y\gg1$ the last integral tends to $-\gamma$, where $\gamma=0.5772$ is Euler's constant. Thus, for $\tau_{\min}\ll t\ll\tau_{\max}$,

$$\Delta V(t)=S\left[\log_{10}\frac{t}{\tau_{\min}}+\frac{\gamma}{\ln10}\right]. \tag{6}$$

$S$ is the shift per decade of time.

Now return the bias, after stress time $s$, to the value at which $f_0$ is the equilibrium. Let $\tau$ denote the stress time constant and $a\tau$ the recovery one. By (3), $a$ is the same for all barriers:

$$a=\frac{\cosh(E_{\rm stress}/2kT)}{\cosh(E_{\rm rest}/2kT)}.$$

After recovery time $t$, a trap retains the fraction

$$\left(1-e^{-s/\tau}\right)e^{-t/a\tau}=\left(1-e^{-(s+t/a)/\tau}\right)-\left(1-e^{-(t/a)/\tau}\right)$$

of $f_\infty-f_0$. Each bracket on the right has the form integrated above, with effective times $s+t/a$ and $t/a$. In the difference, $\gamma$ and $\tau_{\min}$ cancel:

$$\Delta V_{\rm rest}(t)=S\log_{10}\left(1+\frac{as}{t}\right). \tag{7}$$

The condition is $t/a\gg\tau_{\min}$ and $s+t/a\ll\tau_{\max}$. For $t\ll as$ the shift falls by $S$ per decade. For $t\gg as$ it falls as $S\,as/(t\ln10)$.

## What explicit Euler does

Explicit Euler replaces (4) by $f'=f+(h/\tau)(f_\infty-f)$. Subtracting $f_\infty$ gives

$$u'=\left(1-\frac{h}{\tau}\right)u. \tag{8}$$

At constant step there are three regimes:

- For $h\le\tau$ the new $f$ is a weighted mean of $f$ and $f_\infty$, and stays between 0 and 1.
- For $\tau<h<2\tau$ the deviation changes sign at each step but shrinks. The occupation can leave the physical interval on the way.
- For $h>2\tau$ the deviation grows. At $h=2\tau$ it alternates without growth or decay.

The instability is thus conditional. In exact arithmetic, a trap with $u=0$ stays at equilibrium, and a step $h=\tau$ removes the deviation. A bias change generally creates nonzero deviations.

To cover many decades, take logarithmic output times $t_k=t_1r^{k-1}$, $k=1,\dots,K$. The first step is $h_1=t_1$, and later ones are

$$h_k=t_k-t_{k-1}=t_1r^{k-1}(1-1/r).$$

For a trap much faster than every step, $|1-h_k/\tau|\approx h_k/\tau$. The product contains $K$ factors $t_1/\tau$, $K-1$ factors $1-1/r$, and powers of $r$ whose exponents add to $1+2+\dots+(K-1)=K(K-1)/2$. The deviation is therefore amplified by

$$G\approx\left(\frac{t_1}{\tau}\right)^K\left(1-\frac1r\right)^{K-1}r^{K(K-1)/2}. \tag{9}$$

The exponent quadratic in $K$ comes from the growth of the steps themselves.

## A worked transistor

Take an amorphous In-Ga-Zn-O transistor at 300 K with 100 nm of SiO₂, for which $C=34.53$ nF/cm². The bias is 20 V, then 0 V, then 10 V, for $10^4$ s each. Traps of density $5\times10^{11}$ cm⁻² lie 1 nm inside the oxide, and $E_0=0.15$ eV, $\alpha=0.02$ eV/V.

The prefactor $\nu$ includes tunnelling to the traps. An attempt rate of $10^{13}$ s⁻¹ is multiplied by $e^{-2\kappa x}$, with $\kappa=\sqrt{2m\phi}/\hbar$. A barrier $\phi=3$ eV and a mass $m$ of 0.42 electron masses give $\nu=1.01\times10^8$ s⁻¹.

The level $E$ is 0.15 eV at 0 V and −0.25 eV at 20 V, with equilibrium occupations 0.00301 and 0.99994. Barriers from 0.200 to 1.391 eV are represented by 401 equally spaced values, with half weight at the ends. At 20 V, $\tau$ runs from $1.80\times10^{-7}$ to $1.80\times10^{13}$ s. Filling all traps from empty would shift the threshold by 2.297 V, so

$$S=\frac{2.297\times(0.99994-0.00301)}{20}\ \text{V}=0.1145\ \text{V}.$$

After $10^4$ s of stress, (6) gives $0.1145\,(10.745+0.251)$ V, or 1.259 V. With $a=6.897$, equal recovery time leaves $0.1145\log_{10}(7.897)$ V, or 0.103 V. The sums over the 401 traps, updated with (4), agree with (6) and (7) within $10^{-5}$ V at all 36 output times of the 20 V and 0 V segments, respectively. The 10 V segment starts from unequally filled traps, so (6) does not apply; its final shift is 1.033 V.

As an independent test, an implicit Radau integration of (1) for nine traps across the twenty decades was carried through all three segments. At the segment ends its occupations differ from the exponential ones by at most $3.5\times10^{-11}$.

The output times run from 1 ms to $10^4$ s at five per decade, so $K=36$ and $r=10^{0.2}$. Explicit Euler on the same steps turns the occupation of the fastest trap into 5543 after the first step. By the end of stress, (9) gives

$$\log_{10}G=36(3.745)+35(-0.433)+630(0.2)=245.7,$$

and the Euler run also gives 245.7. Its threshold shift has a magnitude of about $10^{243}$ V.

At that time 198 traps lie outside the physical interval. The slowest has $\tau=3589$ s, just below the largest step of 3690 s. Its final $h/\tau$ is 1.03, so it has overshot rather than diverged. Traps slower than the largest step remain bounded, as (8) requires.

Starting with smaller steps does not save the method. With the same five steps per decade but a first time of $10^{-9}$ s, the fastest trap ends near $10^{268}$. The fine steps initially reduce its deviation, but the grid then passes through $h=2\tau$ and applies many amplifying steps before it reaches 1 ms.

At constant step, stability for the fastest trap requires $h<2\tau_{\min}$. For the stress segment this means more than $10^4/(2\times1.80\times10^{-7})=2.8\times10^{10}$ steps, against 36 for the exponential update, or one if intermediate times are not needed.

## Backward Euler as the alternative

Backward Euler evaluates the right side at the new time: $f'=f+(h/\tau)(f_\infty-f')$. Subtracting $f_\infty$ and collecting $u'$ gives

$$u'=\frac{u}{1+h/\tau}. \tag{10}$$

It is stable and bounded for every $h$. Its error has a definite sign here: $e^{h/\tau}\ge1+h/\tau$, so too much deviation survives each step and the traps fill too slowly. With the same 36 steps the stress shift is 1.253 V, 0.4% below the exact 1.259 V of this model.

## When trapped charge changes the rates

By (5), trapped charge reduces the bias felt at the channel side to $V-\Delta V$. The level then becomes $E_0-\alpha(V-\Delta V)$, the rates depend on all occupations, and (4) is no longer exact. One can freeze $V-\Delta V$ at its value at the start of each step and apply (4). Each step is still a weighted mean, so occupations remain bounded.

During logarithmic growth, $\Delta V$ changes by about $S\log_{10}r$ within a step, and the frozen rates lag by a corresponding amount. This suggests an error of first order in $\ln r$. The stress shifts computed with 10, 20 and 40 steps per decade support it: the first difference between them is 2.06 times the second.

With 160 steps per decade, feedback lowers the stress shift from 1.259 to 1.236 V and the shift left after recovery from 0.103 to 0.081 V. The second change is about 21%. With five steps per decade, both values differ from the fine result by less than 0.3 mV. In a smaller set of 21 traps, 320 steps per decade agree with a coupled Radau solution within $3\times10^{-6}$ V at the ends of both segments.

## How the model compares with a device

The oxide thickness, bias and carrier mass are rough typical values for this kind of transistor. The trap density and the flat barrier distribution are choices; real shifts depend strongly on processing, from well below 0.1 V to several volts. The oxide field of 2 MV/cm is a fifth of a rough 10 MV/cm breakdown field, and the estimated loss of electrons through the whole oxide is negligible. The readout delay matters: in the model without feedback, the shift is 1.259 V at the end of stress but 0.554 V after one second at 0 V.

Real devices do not keep the temperature fixed or move the Fermi level linearly. At 310 K, with the barriers unchanged, the stress shift rises to 1.305 V, or by 3.6%. The field also lowers the tunnelling barrier, raising $\nu$ by a factor 1.21 at 20 V; by (6) this adds $S\log_{10}1.21$, about 0.01 V.

The linear lever $\alpha$ can be checked with Poisson's equation, $\epsilon_s\psi''=q(n_e-n_b)$, where $\psi$ is the band bending, $n_e$ the electron density and $n_b$ its bulk value. Multiplying by $\psi'$ and integrating from the bulk to the surface gives

$$\frac{\epsilon_s}{2}\left(\frac{\epsilon}{\epsilon_s}\frac{V-\psi_s}{d}\right)^2=q\int_0^{\psi_s}(n_e-n_b)\,d\psi.$$

The bracket is the surface field, from continuity of displacement. With Fermi-Dirac statistics, a conduction-band mass of 0.34 electron masses, $\epsilon_s=10\epsilon_0$ and an assumed $n_b=10^{17}$ cm⁻³, $\psi_s$ is 0.203 V at 20 V. Adding the oxide drop up to the traps, $(20-0.203)/100=0.198$ V, moves the level by 0.401 eV; the lever gives 0.400 eV. At 10 V the values are 0.243 and 0.200 eV, so the third segment is less certain: without feedback, the Poisson levels would make it end at about 1.17 V instead of 1.03 V. Feedback depends on the local slope of the level with bias, which the same estimate puts at about 0.015 eV/V near 20 V and 0.055 eV/V near 0 V. Using these levels instead of the lever changes the shifts with feedback by less than 0.01 V at the ends of stress and recovery, but raises the end of the 10 V segment from about 0.90 to 1.11 V. This estimate omits band-tail states and quantum confinement, so the close agreement at 20 V is partly fortuitous. In a one-band effective-mass estimate with a hard wall at the oxide, confinement raises the band bending by about 0.087 V at 20 V, 0.053 V at 10 V and 0.004 V at 0 V, so the level moves about 0.08 eV further between 0 and 20 V. By (3) and (6), the extra level motion at 20 V would shorten $\tau$ about fivefold and add about 0.08 V to the stress shift.

## Choosing the setting

- **Rates constant within each segment:** use the exponential update and place the steps where output is wanted.
- **Rates dependent on trapped charge:** use the exponential update with frozen rates, and refine the steps, including the first one, until the shift settles. In this example, five per decade leave errors below 0.3 mV at the ends of stress and recovery and about 2 mV at the end of the 10 V segment.
- **Exponential update not offered:** use backward Euler and refine the steps in the same way.
- **Explicit Euler:** keep every step below the shortest $\tau$ at any bias used. This guarantees bounded occupations at constant rates; accuracy requires smaller steps while the fast traps respond.

The remaining values are in the numerical output.

## Table of computed values

```
temperature: 300 K
thermal energy: 0.02585 eV
oxide thickness: 100 nm
trap depth: 1 nm
trap density: 5e+11 cm^-2
oxide capacitance: 34.53 nF/cm2
rate prefactor with tunnelling: 1.012e+08 1/s
barriers: 0.200 to 1.391 eV, 401 traps
trap level at 0, 10, 20 V: 0.150, -0.050, -0.250 eV
equilibrium occupation at 0, 10, 20 V: 0.00301, 0.87370, 0.99994
tau at 20 V: 1.799e-07 to 1.799e+13 s
tau at 0 V: 1.241e-06 to 1.241e+14 s
tau ratio a, 0 V over 20 V: 6.897
shift if all traps fill: 2.297 V
shift per decade S: 0.11448 V
steps per segment: 36
first and largest step: 0.001, 3690.4 s
shift in 20 V segment at 1e-3, 1, 1e4 s: 0.45744, 0.80088, 1.25881 V
shift in 0 V segment at 1e-3, 1, 1e4 s: 0.89738, 0.55394, 0.10274 V
shift in 10 V segment at 1e-3, 1, 1e4 s: 0.34015, 0.64011, 1.03348 V
largest difference from Radau occupation: 3.5e-11
Euler first-step occupation, h=1.5 tau: 1.4984
Euler deviation, 200 steps, h=1.9 tau: 7.03e-10
Euler deviation, 200 steps, h=2.1 tau: 1.89e+08
Euler fastest trap after first log step: 5543
log10 Euler growth, run: 245.669
log10 Euler growth, formula: 245.670
log10 |Euler shift / 1 V| at 1e4 s: 243.14
Euler traps outside 0..1 at 1e4 s: 198
slowest of these, tau: 3589 s
log10 |Euler occupation|, start at 1e-9 s: 268.21
Euler steps at stability limit, 1e4 s: 2.78e+10
backward Euler shift at 1e4 s: 1.25345 V
feedback, 5 steps/decade, stress and rest: 1.23610, 0.08127 V
feedback, 160 steps/decade, stress and rest: 1.23587, 0.08129 V
feedback error ratio on halving log step: 2.055
feedback difference from coupled Radau: 3.0e-06 V
at 310 K, stress and rest: 1.30474, 0.10329 V
band density of states: 4.975e+18 cm^-3
assumed bulk electron density: 1e+17 cm^-3
surface band bending at 20 V: 0.2031 eV
trap level motion at 10, 20 V, Poisson: 0.2425, 0.4011 eV
trap level motion at 10, 20 V, lever: 0.2000, 0.4000 eV
with Poisson level at 20 V, stress and rest: 1.25986, 0.10367 V
oxide field at 20 V: 2 MV/cm
fraction of rough 10 MV/cm breakdown: 0.2
log10 electrons/cm2 lost through oxide in 1e4 s: -20.3
prefactor gain from field at 20 V: 1.214
```
